# Dimensionless conductance from the Thouless energy and the level spacing: a numerical check

```python
"""
Result under test: a diffusive conductor of length L and volume V has
    G = (e^2/hbar) * E_Th / Delta,   g = G/(e^2/h) = 2 pi E_Th / Delta,
with E_Th = hbar D / L^2 (D: diffusion constant) and Delta = 1/(nu V)
(nu: states per energy and volume, all spins that carry the current).
Independent roads: coherent scattering matrices give g; a random walk
gives D; eigenphases of disordered rings give the mean level spacing.
Model wires use hbar = speed = slice distance = 1 and a single spin.
The film example uses SI units internally and prints engineering units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import expit

rng = np.random.default_rng(12345)


def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


# ---------- diffusion times with absorbing ends, D = L = 1 ----------
points = 400
h = 1.0 / (points + 1)
diagonal = np.full(points, 2.0 / h**2)
off_diagonal = np.full(points - 1, -1.0 / h**2)
slow_rate = eigh_tridiagonal(diagonal, off_diagonal, eigvals_only=True,
                             select="i", select_range=(0, 0))[0]
bands = np.zeros((3, points))
bands[0, 1:] = off_diagonal
bands[1] = diagonal
bands[2, :-1] = off_diagonal
mean_exit = h * solve_banded((1, 1), bands, np.ones(points)).sum()
assert abs(slow_rate / np.pi**2 - 1) < 1e-4
assert abs(12 * mean_exit - 1) < 1e-4
show("Slowest escape rate, units D/L^2", slow_rate)
show("Mean escape time, uniform start, units L^2/D", mean_exit)


# ---------- thermal Einstein relation, mass = relaxation time = 1 ----------
def dos(energy):
    return np.sqrt(2 * energy) / np.pi**2


def thermal_integral(weight, mu, kT):
    top = max(mu, 0) + 40 * kT
    return quad(lambda E: weight(E) * dos(E) * expit((mu - E) / kT),
                0, top, points=[mu], limit=300, epsabs=1e-12)[0]


def density(mu, kT):
    return thermal_integral(lambda E: 1.0, mu, kT)


def slope(function, x, step=1e-3):
    return (function(x + step) - function(x - step)) / (2 * step)


# Current driven by a gradient of mu, against the Drude field response n.
gradient_response = slope(
    lambda mu: thermal_integral(lambda E: 2 * E / 3, mu, 0.5), 0.7)
field_response = density(0.7, 0.5)
assert abs(gradient_response / field_response - 1) < 1e-5
show("Thermal gradient response / Drude response",
     gradient_response / field_response)


# ---------- coherent wires ----------
def haar(samples, size):
    z = rng.normal(size=(samples, size, size)) \
        + 1j * rng.normal(size=(samples, size, size))
    q, r = np.linalg.qr(z)
    d = np.diagonal(r, axis1=1, axis2=2)
    return q * (d / np.abs(d))[:, None, :]


def conductances(channels, slices, reflection, samples, time_reversal):
    """Landauer g of each sample: sum of transmission probabilities."""
    rs, ts = 1j * np.sqrt(reflection), np.sqrt(1 - reflection)
    identity = np.eye(channels, dtype=complex)
    t = np.tile(identity, (samples, 1, 1))
    back = np.zeros_like(t)
    for _ in range(slices):
        right = haar(samples, channels)
        left = (right.transpose(0, 2, 1) if time_reversal
                else haar(samples, channels))
        t = right @ t
        back = right @ back @ left
        both = np.linalg.solve(identity - rs * back,
                               np.concatenate((t, back), axis=2))
        t = ts * both[:, :, :channels]
        back = rs * identity + ts**2 * both[:, :, channels:]
    return np.sum(np.abs(t)**2, axis=(1, 2))


def walk_diffusion(reflection, steps=1500):
    """D from the growth of the variance of a persistent random walk."""
    x = np.arange(-steps - 1, steps + 2)
    right = np.zeros(x.size)
    left = np.zeros(x.size)
    right[steps + 1] = left[steps + 1] = 0.5
    variance = {}
    for step in range(1, steps + 1):
        right, left = np.roll(right, 1), np.roll(left, -1)
        right, left = ((1 - reflection) * right + reflection * left,
                       (1 - reflection) * left + reflection * right)
        if step in (steps // 2, steps):
            variance[step] = np.sum(x**2 * (right + left))
    return (variance[steps] - variance[steps // 2]) / (steps - steps // 2) / 2


def ring_spacing(channels, slices, reflection):
    """Mean spacing counted over half an energy period of a random ring."""
    rs, ts = 1j * np.sqrt(reflection), np.sqrt(1 - reflection)
    half = channels * slices
    step = np.zeros((2 * half, 2 * half), dtype=complex)
    links = haar(slices, channels)
    for j in range(slices):
        nxt, prev = (j + 1) % slices, (j - 1) % slices
        here = slice(j * channels, (j + 1) * channels)
        here_left = slice(half + j * channels, half + (j + 1) * channels)
        to_right = slice(nxt * channels, (nxt + 1) * channels)
        to_left = slice(half + prev * channels, half + (prev + 1) * channels)
        step[to_right, here] = ts * links[j]
        step[to_right, here_left] = rs * links[j]
        step[to_left, here] = rs * links[prev].T
        step[to_left, here_left] = ts * links[prev].T
    phases = np.angle(np.linalg.eigvals(step))
    return np.pi / np.count_nonzero(np.abs(phases) < np.pi / 2)


def channel_spacing(channels, length):
    return np.pi / (channels * length)


counted = np.pi / np.mean([np.pi / ring_spacing(4, 40, 0.13)
                           for _ in range(5)])
spacing_ratio = counted / channel_spacing(4, 40)
assert abs(spacing_ratio - 1) < 0.04
show("Counted / predicted spacing, disordered rings", spacing_ratio)

N, length, reflection = 16, 40, 0.13
D_walk = walk_diffusion(reflection)
g_thouless = 2 * np.pi * (D_walk / length**2) / channel_spacing(N, length)
g_with_contacts = 1 / (1 / N + 1 / g_thouless)
g_broken = conductances(N, length, reflection, 400, False)
g_symmetric = conductances(N, length, reflection, 400, True)
shift = g_symmetric.mean() - g_with_contacts
assert abs(g_broken.mean() - g_with_contacts) < 0.08
assert -0.33 < shift < -0.10
show("Model wire: channels", N)
show("Model wire: length", length, "slices")
show("Model wire: reflection probability per slice", reflection)
show("Model wire: D from random walk", D_walk, "slice*speed")
show("Model wire: 2 pi E_Th/Delta", g_thouless)
show("Model wire: predicted g with contacts", g_with_contacts)
show("Coherent mean g, time reversal broken", g_broken.mean())
show("Its standard error", g_broken.std(ddof=1) / 20)
show("Coherent mean g, time reversal kept", g_symmetric.mean())
show("Its standard error", g_symmetric.std(ddof=1) / 20)
show("Shift from prediction, time reversal kept", shift)

N_long, long_length, long_reflection = 4, 160, 0.2
g_classical = (2 * np.pi * walk_diffusion(long_reflection) / long_length**2
               / channel_spacing(N_long, long_length))
g_long = conductances(N_long, long_length, long_reflection, 200, True)
g_typical = np.exp(np.mean(np.log(g_long)))
assert g_typical < 0.01 * g_classical
show("Long wire: channels", N_long)
show("Long wire: length", long_length, "slices")
show("Long wire: reflection probability per slice", long_reflection)
show("Long wire: 2 pi E_Th/Delta from classical D", g_classical)
show("Long wire: typical coherent g", g_typical)

# ---------- amorphous indium zinc oxide film, rough typical values ----------
hbar, e, m0, kB = const.hbar, const.e, const.m_e, const.k
n_cm3, mobility_cm2, mass_ratio, temperature = 3e20, 40.0, 0.35, 4.0
L, W, thick = 100e-9, 100e-9, 20e-9
n, mobility, volume = n_cm3 * 1e6, mobility_cm2 * 1e-4, L * W * thick
kF = (3 * np.pi**2 * n)**(1 / 3)


def film(ratio):
    mass = ratio * m0
    fermi = (hbar * kF)**2 / (2 * mass)
    tau = mobility * mass / e
    D = (hbar * kF / mass)**2 * tau / 3
    nu = 3 * n / (2 * fermi)
    return fermi, tau, D, hbar * D / L**2, 1 / (nu * volume)


EF, tau, D, E_Th, Delta = film(mass_ratio)
path = hbar * kF * mobility / e
G_drude = n * e * mobility * W * thick / L
g_drude = G_drude * const.h / e**2
g_film = 2 * np.pi * E_Th / Delta

# Count plane-wave levels, two spins, within 10 percent of the Fermi energy.
ix, iy, iz = np.meshgrid(np.arange(-45, 46), np.arange(-45, 46),
                         np.arange(-10, 11), indexing="ij")
k_squared = (2 * np.pi)**2 * ((ix / L)**2 + (iy / W)**2 + (iz / thick)**2)
in_window = np.abs(k_squared / kF**2 - 1) < 0.1
Delta_count = 0.2 * EF / (2 * np.count_nonzero(in_window))
assert abs(g_film / g_drude - 1) < 1e-10
assert abs(2 * np.pi * E_Th / Delta_count / g_drude - 1) < 0.03

show("Film: electron density", n_cm3, "cm^-3")
show("Film: mobility", mobility_cm2, "cm^2/Vs")
show("Film: effective mass / electron mass", mass_ratio)
show("Film: length", L * 1e9, "nm")
show("Film: width", W * 1e9, "nm")
show("Film: thickness", thick * 1e9, "nm")
show("Film: temperature", temperature, "K")
show("Fermi energy", EF / e, "eV")
show("Mean free path", path * 1e9, "nm")
show("Fermi wave number times mean free path", kF * path)
show("Diffusion constant", D * 1e4, "cm^2/s")
show("Diffusion time L^2/D", L**2 / D * 1e12, "ps")
show("Thouless energy", E_Th / e * 1e3, "meV")
show("Mean level spacing, both spins", Delta / e * 1e3, "meV")
show("Mean spacing from counted levels", Delta_count / e * 1e3, "meV")
show("E_Th/Delta", E_Th / Delta)
show("g = 2 pi E_Th/Delta", g_film)
show("g from Drude conductivity", g_drude)
show("g from counted levels", 2 * np.pi * E_Th / Delta_count)
show("Conductance", G_drude * 1e3, "mS")

# ---------- sizes of neglected effects ----------
modes = 2 * kF**2 * W * thick / (4 * np.pi)
show("Contact / film resistance", 100 * g_film / modes, "%")
kappa = thick / path
surface_loss = 1.5 / kappa * quad(
    lambda u: (u**-3 - u**-5) * (1 - np.exp(-kappa * u)), 1, np.inf)[0]
show("Conductivity loss, diffuse top and bottom faces", 100 * surface_loss, "%")

# Diffusion modes: absorbing ends, reflecting sides, cutoff at 1/path.
a, b, c = np.meshgrid(np.arange(1, 40), np.arange(40), np.arange(40),
                      indexing="ij")
q_squared = np.pi**2 * ((a / L)**2 + (b / W)**2 + (c / thick)**2)
weak_loc = -4 / L**2 * np.sum(1 / q_squared[q_squared < path**-2])
show("Weak-localization change of g, estimate", weak_loc)

kT_hot = kB * 300 / EF
n_unit = quad(dos, 0, 1)[0]
mu_hot = brentq(lambda mu: density(mu, kT_hot) - n_unit, 0.8, 1.1)
dos_change = slope(lambda mu: density(mu, kT_hot), mu_hot) / dos(1.0) - 1
show("Change of dn/dmu at 300 K", 100 * dos_change, "%")
heavy = film(1.2 * mass_ratio)
assert abs(2 * np.pi * heavy[3] / heavy[4] / g_drude - 1) < 1e-10
show("Thouless energy, mass raised 20%", heavy[3] / e * 1e3, "meV")
show("Level spacing, mass raised 20%", heavy[4] / e * 1e3, "meV")
show("g, mass raised 20%", 2 * np.pi * heavy[3] / heavy[4])
show("Thermal length at film temperature",
     np.sqrt(hbar * D / (kB * temperature)) * 1e9, "nm")
show("Bias scale E_Th/e", E_Th / e * 1e3, "mV")

print("success")
```

Running it gives:

```
Slowest escape rate, units D/L^2: 9.8696
Mean escape time, uniform start, units L^2/D: 0.083333
Thermal gradient response / Drude response: 1
Counted / predicted spacing, disordered rings: 1
Model wire: channels: 16
Model wire: length: 40 slices
Model wire: reflection probability per slice: 0.13
Model wire: D from random walk: 3.3462 slice*speed
Model wire: 2 pi E_Th/Delta: 2.6769
Model wire: predicted g with contacts: 2.2932
Coherent mean g, time reversal broken: 2.2822
Its standard error: 0.013276
Coherent mean g, time reversal kept: 2.0943
Its standard error: 0.018082
Shift from prediction, time reversal kept: -0.19898
Long wire: channels: 4
Long wire: length: 160 slices
Long wire: reflection probability per slice: 0.2
Long wire: 2 pi E_Th/Delta from classical D: 0.1
Long wire: typical coherent g: 6.5652e-07
Film: electron density: 3e+20 cm^-3
Film: mobility: 40 cm^2/Vs
Film: effective mass / electron mass: 0.35
Film: length: 100 nm
Film: width: 100 nm
Film: thickness: 20 nm
Film: temperature: 4 K
Fermi energy: 0.46689 eV
Mean free path: 5.4526 nm
Fermi wave number times mean free path: 11.292
Diffusion constant: 12.45 cm^2/s
Diffusion time L^2/D: 8.0318 ps
Thouless energy: 0.08195 meV
Mean level spacing, both spins: 0.0051877 meV
Mean spacing from counted levels: 0.0051716 meV
E_Th/Delta: 15.797
g = 2 pi E_Th/Delta: 99.256
g from Drude conductivity: 99.256
g from counted levels: 99.565
Conductance: 3.8452 mS
Contact / film resistance: 7.2702 %
Conductivity loss, diffuse top and bottom faces: 10.186 %
Weak-localization change of g, estimate: -1.4866
Change of dn/dmu at 300 K: -0.25509 %
Thouless energy, mass raised 20%: 0.068292 meV
Level spacing, mass raised 20%: 0.0043231 meV
g, mass raised 20%: 99.256
Thermal length at film temperature: 48.759 nm
Bias scale E_Th/e: 0.08195 mV
success
```
